# Spin-orbit anisotropy of one electron in a degenerate xz-yz doublet

**Question**

I am stuck on an exercise about interface magnetic anisotropy. One electron sits in a degenerate pair of d orbitals, $xz$ and $yz$, with $z$ along the interface normal. Exchange holds its spin along a direction $\mathbf n$ at polar angle $\theta$. I have to show that the anisotropy energy is linear in the spin-orbit coupling $\xi$, and that the energy has a cusp when the magnetization lies in the plane.

My attempt gives neither. Real orbitals have $\langle xz|\mathbf L|xz\rangle=\langle yz|\mathbf L|yz\rangle=0$, so the first-order energy seems to vanish. Second order gives $\xi^2$ and a smooth function of $\theta$. Where does the linear term come from, and would a real interface show it?

**Answer**

The diagonal elements do vanish, but the two orbitals are degenerate. First-order perturbation theory then requires diagonalizing the perturbation within the pair, and its off-diagonal elements are not zero.

**Projecting the coupling**

Take $H_{SO}=\xi\,\mathbf L\cdot\mathbf S$ with $\xi>0$ and both angular momenta in units of $\hbar$. The operator $\mathbf L=-i\,\mathbf r\times\nabla$ does not act on the radial factor, so it is enough to differentiate the polynomials. With $L_z=-i(x\partial_y-y\partial_x)$,

$$L_z(xz)=i\,yz,\qquad L_z(yz)=-i\,xz .$$

The other two components give

$$L_x(xz)=-i\,xy,\qquad L_x(yz)=-i(y^2-z^2),$$
$$L_y(xz)=-i(z^2-x^2),\qquad L_y(yz)=i\,xy .$$

These four results are orthogonal to both $xz$ and $yz$, by parity under reflection of single coordinates. Hence $L_x$ and $L_y$ drop out of the doublet, and in the basis $(xz,yz)$

$$L_z=\begin{pmatrix}0&-i\\ i&0\end{pmatrix}.$$

The fixed spin state is $\chi=(\cos\frac\theta2,\ e^{i\varphi}\sin\frac\theta2)$, so

$$\langle S_z\rangle=\tfrac12\left(\cos^2\tfrac\theta2-\sin^2\tfrac\theta2\right)=\tfrac12\cos\theta .$$

The projected Hamiltonian is therefore

$$H=\frac{\xi}{2}\cos\theta\begin{pmatrix}0&-i\\ i&0\end{pmatrix}.$$

**Energy and cusp**

The eigenvectors are $(xz\pm i\,yz)/\sqrt2$. For example, $L_z(xz+i\,yz)=i\,yz+xz$, which is eigenvalue $+1$. The levels are $\pm\frac\xi2|\cos\theta|$, and the single electron takes the lower one:

$$E(\theta)=-\frac{\xi}{2}|\cos\theta| .$$

With the anisotropy energy defined as $K=E(90^\circ)-E(0)$,

$$K=0-\left(-\frac\xi2\right)=\frac\xi2 .$$

It is positive, so the normal is the easy axis. For $\theta<90^\circ$ the slope is $dE/d\theta=+\frac\xi2\sin\theta$; for $\theta>90^\circ$ it is $-\frac\xi2\sin\theta$. At the plane it jumps from $+\xi/2$ to $-\xi/2$, so in-plane magnetization sits on a pointed maximum.

The cusp is a level crossing. The occupied state has $\langle L_z\rangle=-1$ above the plane and $+1$ below it. The orbital moment keeps its full size as the spin tilts, then reverses when the two levels cross.

A second electron with the same spin would fill the other level. The sum $-\frac\xi2|\cos\theta|+\frac\xi2|\cos\theta|$ is zero, and the linear term disappears.

**Does finite exchange remove the cusp?**

Not within the doublet. Let reversing the spin cost an energy $X$. Since $L_z=m=\pm1$ is conserved there,

$$H_m=\frac X2+\frac12\left(m\xi\,\hat{\mathbf z}-X\mathbf n\right)\cdot\boldsymbol\sigma .$$

The eigenvalues are $\frac X2$ plus or minus half the length of the vector in brackets, whose square is $X^2+\xi^2-2mX\xi\cos\theta$. The lowest energy has $m\cos\theta=-|\cos\theta|$:

$$E=\frac X2-\frac12\sqrt{X^2+\xi^2+2X\xi|\cos\theta|} .$$

This still depends on $|\cos\theta|$ with a nonzero slope at the plane. For $\xi\ll X$ it becomes $-\frac\xi2|\cos\theta|-\frac{\xi^2}{4X}\sin^2\theta$.

**When your $\xi^2$ law returns**

Suppose strain or a low-symmetry neighbourhood splits the orbitals by $\delta$. In the fixed-spin limit,

$$H=\frac12\begin{pmatrix}\delta&-i\xi\cos\theta\\ i\xi\cos\theta&-\delta\end{pmatrix},\qquad E=-\frac12\sqrt{\delta^2+\xi^2\cos^2\theta},$$

because the matrix is traceless with determinant $-\frac14(\delta^2+\xi^2\cos^2\theta)$. Then

$$K=\frac12\left(\sqrt{\delta^2+\xi^2}-\delta\right).$$

For $\delta\ll\xi$ this is $(\xi-\delta)/2$ to first order in $\delta$. For $\xi\ll\delta$ the root is $\delta+\xi^2/(2\delta)$, so $K\approx\xi^2/(4\delta)$. That is your second-order result, and the energy is smooth. The linear law needs $\delta\ll\xi$.

Temperature also rounds the cusp. With $\mathbf n$ held fixed and the electron distributed thermally over the two levels of the unsplit doublet, the partition function is $2\cosh(\xi\cos\theta/2kT)$, so

$$F=-kT\ln\left[2\cosh\frac{\xi\cos\theta}{2kT}\right].$$

Using $\ln\cosh u\approx u^2/2$ near the plane gives $F\approx-kT\ln2-\xi^2\cos^2\theta/(8kT)$, a smooth maximum.

**The other d orbitals round the tip**

Let $xy$, $x^2-y^2$ and $z^2$ all lie at $D$ above the doublet, with $\xi\ll D,X$. Put the spin along $x$. The first-order term vanishes, and second order decides.

The part $\xi L_xS_x$ keeps the spin and leads to states at $D$. The parts with $S_y$ and $S_z$ flip it, each with a matrix element of magnitude $\frac12$. Of these, $L_y$ leads out of the doublet, to energy $D+X$, while $L_z$ stays inside, at energy $X$. Their final states are orthogonal, so they do not interfere. The shift of $xz$ or $yz$ is

$$-\frac{\xi^2}{4}\left[\frac{\langle L_x^2\rangle}{D}+\frac{\langle L_y^2\rangle}{D+X}+\frac{\langle L_z^2\rangle}{X}\right].$$

For $xz$, the derivatives above give $\langle L_x^2\rangle=\langle L_z^2\rangle=1$, since $xy$ has the same norm as $xz$. The total $L^2=6$ then leaves $\langle L_y^2\rangle=4$. For $yz$ the $x$ and $y$ values are exchanged. There is no second-order mixing of $xz$ with $yz$, since their images under each component are orthogonal. Thus

$$E_{yz}=-\frac{\xi^2}{4}\left[\frac4D+\frac1{D+X}+\frac1X\right],\quad
E_{xz}=-\frac{\xi^2}{4}\left[\frac1D+\frac4{D+X}+\frac1X\right],$$

and the doublet splits by

$$g=E_{xz}-E_{yz}=\frac{3\xi^2}{4}\left[\frac1D-\frac1{D+X}\right].$$

Because the three upper levels are equal here, rotating the axes about $z$ gives the same $g$ for any in-plane direction. Close to the plane, $g$ plays the part of $\delta$, and the cusp is rounded where $\xi|\cos\theta|\lesssim g$. With these equal upper levels, the sharp cusp thus belongs to the isolated doublet.

The height changes too. At $\theta=0$ the electron has spin up and $L_z=-1$. The term $\frac\xi2L_+S_-$ takes it to $L_z=0$, spin down, with amplitude $\frac\xi2\sqrt6$, so $E(0)\approx-\frac\xi2-\frac{6\xi^2}{4(D+X)}$. Subtracting this from the lower in-plane energy, $E_{yz}$,

$$K\approx\frac\xi2-\frac{\xi^2}{4}\left[\frac4D-\frac5{D+X}+\frac1X\right].$$

**Numbers**

Take $\xi=50$ meV and $X=2.5$ eV as rough values for iron, with one atom per square cell of side 0.287 nm. The value $D=1$ eV is a choice that keeps the doublet well separated, not an estimate for a particular interface. The isolated doublet gives

$$K=\frac{50\ \text{meV}}2=25\ \text{meV per atom},$$

or 48.6 mJ/m² after division by the cell area.

For the full d shell, $\xi^2/4=0.625$ meV·eV and the bracket in $K$ is $4-1.429+0.4=2.971$ eV$^{-1}$. Hence $K\approx25-1.86=23.14$ meV. Diagonalizing all ten spin-orbital states gives 23.10 meV, so the other orbitals and finite exchange together lower $K$ by about 8% of the isolated-doublet value. The correction is this small only because $D$ is large: with $D=0.2$ eV the same diagonalization gives 13.9 meV. The numbers below keep $D=1$ eV.

The in-plane splitting is $g\approx1.875\times(1-0.286)=1.34$ meV, against 1.36 meV from diagonalization. The rounding half-width is $\arcsin(1.36/50)\approx1.6^\circ$. The orbital moment shows the same scale: in the full shell $\langle L_z\rangle$ is $-0.99$ at $80^\circ$ but $-0.54$ at $89^\circ$, whereas the isolated doublet keeps $-1$ at both angles.

Filling matters too. Two electrons in the full shell give $K=-2.8$ meV, an in-plane preference of order $\xi^2$. Six electrons give $+21.1$ meV. Five of them fill the majority-spin shell, whose first-order energies sum to zero because $L_z$ is traceless; the sixth is a minority electron in the doublet. Its reversed spin changes the sign of $H$ but not the pair of levels, so the linear term is again $\xi/2$.

At 300 K, $kT=25.9$ meV and the isolated doublet's free-energy anisotropy is $kT\ln\cosh(25/25.9)\approx10.6$ meV. At 4 K it is 24.8 meV.

**Would a real interface show it?**

Measured interface anisotropies of Fe/MgO-type films are roughly 1 to 2 mJ/m², far below 48.6 mJ/m². One assumption that clearly fails is the isolated, degenerate doublet: in a metal film, hopping spreads the d levels into bands a few electronvolts wide. As a crude static stand-in, at fixed $\xi$ and without the other orbitals, splittings of 10, 100 and 500 meV reduce $K$ to 20.5, 5.9 and 1.25 meV. The last is 2.4 mJ/m². This illustrates how lifting the degeneracy, as hopping does at most wavevectors, can remove most of the linear term; it is not a prediction for the film, which needs a sum over the bands and their actual filling.

An isolated atom on a fourfold site is closer to the exercise, provided exchange much stronger than $\xi$ holds its spin along $\mathbf n$, its doublet holds one or three electrons, and lattice distortion does not split the doublet by an energy comparable to $\xi$. The other d levels must also lie much further from the doublet than $\xi$, and $kT$ must be well below $\xi$. Electron repulsion beyond the exchange field and lattice relaxation are absent from this model, so its 25 meV is not a forecast for a particular atom either. The numerical output below gives the energies at several angles.

## Numbers as computed

```
spin-orbit energy xi (input): 50.0 meV
exchange splitting X (input): 2.50 eV
gap D to other d levels (input): 1.00 eV
cell side (input): 0.287 nm
K, isolated doublet: 25.000 meV/atom
K, isolated doublet: 48.63 mJ/m2
slope just below 90 deg: 25.00 meV/rad
slope just above 90 deg: -25.00 meV/rad
theta (deg), E isolated doublet (meV), E full d shell (meV):
    0   -25.000   -26.064
   30   -21.651   -23.029
   60   -12.500   -14.511
   80    -4.341    -6.651
   85    -2.179    -4.561
   89    -0.436    -3.089
   90     0.000    -2.961
power of xi in K, one electron: 0.9998 (no unit)
power of xi in K, two electrons: 2.0005 (no unit)
power of xi in K, split doublet: 1.9999 (no unit)
K full d shell, one electron: 23.103 meV
K second-order formula: 23.143 meV
K full d shell, two electrons: -2.768 meV
K full d shell, six electrons: 21.139 meV
in-plane doublet splitting g, full shell: 1.360 meV
g second-order formula: 1.339 meV
rounding half-width, xi|cos|=g: 1.56 deg
<Lz> at 80 deg, isolated doublet: -1.000 hbar
<Lz> at 80 deg, full d shell: -0.988 hbar
<Lz> at 89 deg, isolated doublet: -1.000 hbar
<Lz> at 89 deg, full d shell: -0.542 hbar
kT at 4 K: 0.345 meV
free-energy anisotropy at 4 K: 24.761 meV
kT at 300 K: 25.852 meV
free-energy anisotropy at 300 K: 10.571 meV
thermal rounding at 4 K, xi|cos|=2kT: 0.79 deg
K with doublet split by 10 meV: 20.495 meV
K with doublet split by 100 meV: 5.902 meV
K with doublet split by 500 meV: 1.247 meV
K with 500 meV splitting: 2.43 mJ/m2
```
